# Koopmans canonical orbitals in high-spin ROHF and the spin-coupling factor: a program that tests the result

```python
# Koopmans canonicalization of high-spin ROHF (spin S, M = S), hartree units.
# c/o/v = closed/open/virtual shells, Fa, Fb = alpha, beta Fock matrices,
# Ko[p,q] = sum_t (pt|tq) over open t.  Result under test (frozen orbitals):
#   set 1: cc Fb (ion S+1/2), oo Fa (ion S-1/2), vv Fa (anion S+1/2)
#   set 2: cc ((2S+1)Fa-Fb)/2S (ion S-1/2), oo Fb, vv ((2S+1)Fb-Fa)/2S (anions S-1/2)
#   off-diagonal blocks: co Fb, ov Fa, cv (Fa+Fb)/2, zero at convergence.
#   closed-hole/open-hole coupling at S-1/2: sqrt((2S+1)/2S) Ko, zero if symmetry forbids it.
# Independent road: explicit N-1 and N+1 electron vectors, S^2 projection, CI Hamiltonian.
import numpy as np
from scipy.linalg import expm, block_diag
from scipy.constants import physical_constants
from pyscf import gto, scf, symm
from pyscf.fci import addons as ad, direct_spin1 as ds, spin_op
scf.hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(1)

def rohf(mol, occ=None):
    mf = scf.ROHF(mol)
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-11, 1e-7, 300
    if occ:
        mf.irrep_nelec = occ
    mf.kernel()
    assert mf.converged
    return mf

def fock(mol, h, g, C, nc, no):
    P = [C[:, :n] @ C[:, :n].T for n in (nc + no, nc)]
    J = np.einsum('pqrs,rs->pq', g, P[0] + P[1])
    F = [h + J - np.einsum('prqs,rs->pq', g, p) for p in P]
    E = 0.5 * sum(np.sum((h + f) * p) for f, p in zip(F, P)) + mol.energy_nuc()
    return C.T @ F[0] @ C, C.T @ F[1] @ C, E

class Many:
    """Many-electron space of the occupied and three virtual orbitals."""
    def __init__(s, h, g, C, nc, no):
        s.n = nc + no + 3
        A = C[:, :s.n]
        s.h = A.T @ h @ A
        s.g = np.ascontiguousarray(np.einsum('pqrs,pi,qj,rk,sl->ijkl', g, A, A, A, A, optimize=True))
        s.ne = (nc + no, nc)
        s.psi = np.zeros([ds.cistring.num_strings(s.n, k) for k in s.ne])
        s.psi[0, 0] = 1.0
        s.E = 0.0
        s.E = s.mat([s.psi], s.ne)[0, 0]
    def mat(s, vs, ne):                      # matrix of H - E(Psi)
        h2 = ds.absorb_h1e(s.h, s.g, s.n, ne, 0.5)
        V = np.array([np.asarray(v).ravel() for v in vs])
        HV = np.array([np.asarray(ds.contract_2e(h2, np.ascontiguousarray(v), s.n, ne)).ravel() for v in vs])
        return V @ HV.T - s.E * V @ V.T
    def ss(s, v, ne):
        return np.asarray(spin_op.contract_ss(v, s.n, ne)).reshape(v.shape)
    def pure(s, vs, ne, sp):
        for v in vs:
            assert np.abs(s.ss(v, ne) - sp * (sp + 1) * v).max() < 1e-10
    def low(s, vs, ne, S):                   # normalized S-1/2 parts and their weights
        hi, lo = (S + .5) * (S + 1.5), (S - .5) * (S + .5)
        ps = [(s.ss(v, ne) - hi * v) / (lo - hi) for v in vs]
        s.pure(ps, ne, S - .5)
        w = np.array([np.sum(p * p) for p in ps])
        return [p / np.sqrt(x) for p, x in zip(ps, w)], w
    def op(s, f, idx):
        return [np.asarray(f(s.psi, s.n, s.ne, p)) for p in idx]

def close(a, b, tol=1e-9):
    assert np.abs(np.asarray(a) - np.asarray(b)).max() < tol

def analyse(title, mol, shared_symmetry):
    """shared_symmetry: some closed orbital has the symmetry of an open orbital."""
    mf = rohf(mol)
    C = np.hstack([mf.mo_coeff[:, mf.mo_occ == k] for k in (2, 1, 0)])
    nc, no = int(np.sum(mf.mo_occ == 2)), int(np.sum(mf.mo_occ == 1))
    S, nm, nocc = no / 2, C.shape[1], nc + no
    h, g = mf.get_hcore(), mol.intor('int2e')
    c, o, v, w = slice(0, nc), slice(nc, nocc), slice(nocc, nm), slice(nocc, nocc + 3)
    # orbital gradient against finite differences, away from convergence
    X = 0.03 * rng.standard_normal((nm, nm))
    Cr = C @ expm(X - X.T)
    Fr = fock(mol, h, g, Cr, nc, no)
    occ = [np.arange(nm) < nocc, np.arange(nm) < nc]
    grads = []
    for p, q in [(0, nc - 1), (nc - 1, nc), (nc - 1, nocc), (nocc - 1, nocc), (nc, nocc - 1), (nocc, nocc + 1)]:
        if p == q:
            continue
        Y = np.zeros((nm, nm)); Y[q, p], Y[p, q] = 1, -1
        d = 1e-4
        fd = (fock(mol, h, g, Cr @ expm(d * Y), nc, no)[2] - fock(mol, h, g, Cr @ expm(-d * Y), nc, no)[2]) / (2 * d)
        grads.append(2 * sum((int(n[p]) - int(n[q])) * F[p, q] for n, F in zip(occ, Fr[:2])))
        close(fd, grads[-1], 1e-6)
    assert np.abs(grads).max() > 1e-3
    # hole and particle matrices, at unconverged and at converged orbitals
    for Cx in (Cr, C):
        Fa, Fb, E = fock(mol, h, g, Cx, nc, no)
        M = Many(h, g, Cx, nc, no)
        close(M.E + mol.energy_nuc(), E)
        na, nb = M.ne
        ma, mb, pa, pb = (na - 1, nb), (na, nb - 1), (na + 1, nb), (na, nb + 1)
        cb, ca, oa = M.op(ad.des_b, range(nc)), M.op(ad.des_a, range(nc)), M.op(ad.des_a, range(nc, nocc))
        va, vb = M.op(ad.cre_a, range(nocc, M.n)), M.op(ad.cre_b, range(nocc, M.n))
        ob = M.op(ad.cre_b, range(nc, nocc))
        M.pure(cb, mb, S + .5); M.pure(oa, ma, S - .5); M.pure(va, pa, S + .5); M.pure(ob, pb, S - .5)
        for x, y in zip(ca, cb):             # S+ a(i,alpha) Psi = - a(i,beta) Psi
            up = sum(ad.cre_a(ad.des_b(x, M.n, ma, p), M.n, (na - 1, nb - 1), p) for p in range(M.n))
            close(up, -y)
        cl, wc = M.low(ca, ma, S)
        vl, wv = M.low(vb, pb, S)
        close(wc, 2 * S / (2 * S + 1)); close(wv, 2 * S / (2 * S + 1))
        Ip, L = M.mat(cb, mb), M.mat(cl + oa, ma)
        Im = L[c, c]
        Ko = sum(M.g[:, t, t, :] for t in range(nc, nocc))
        close(Ip, -Fb[c, c]); close(L[o, o], -Fa[o, o]); close(M.mat(ca, ma), -Fa[c, c])
        close(Im, -((2 * S + 1) * Fa - Fb)[c, c] / (2 * S))
        close(Im - Ip, (2 * S + 1) / (2 * S) * Ko[c, c])
        close(((2 * S + 2) * Ip + 2 * S * Im) / (4 * S + 2), -(Fa + Fb)[c, c] / 2)
        close(L[c, o], -np.sqrt((2 * S + 1) / (2 * S)) * Fa[c, o])
        close(M.mat(va, pa), Fa[w, w]); close(M.mat(ob, pb), Fb[o, o])
        close(M.mat(vl, pb), ((2 * S + 1) * Fb - Fa)[w, w] / (2 * S))
    close(E, mf.e_tot, 1e-8)
    # tolerances below are set by the SCF gradient threshold
    close(L[c, o], np.sqrt((2 * S + 1) / (2 * S)) * Ko[c, o], 1e-6)
    coupling = np.abs(L[c, o]).max()
    if shared_symmetry:
        assert coupling > 1e-3
    else:
        assert coupling < 1e-6
    x, y = (2 * S + 1) / (2 * S), -1 / (2 * S)
    sets = {}
    for name, AB in dict(one=[(0, 1), (1, 0), (1, 0)], two=[(x, y), (0, 1), (y, x)], avg=[(.5, .5)] * 3).items():
        R = (Fa + Fb) / 2
        R[c, o], R[o, c], R[o, v], R[v, o] = Fb[c, o], Fb[o, c], Fa[o, v], Fa[v, o]
        for b, (A, B) in zip((c, o, v), AB):
            R[b, b] = (A * Fa + B * Fb)[b, b]
        sets[name] = [np.linalg.eigh(R[b, b]) for b in (c, o, v)]
        full = np.linalg.eigvalsh(R)
        close(full, np.sort(np.concatenate([e for e, _ in sets[name]])), 1e-6)
        ci = dict(one=[Ip, L[o, o]], two=[Im, -M.mat(ob, pb)], avg=[])[name]
        for m in ci:
            for e in np.linalg.eigvalsh(m):
                assert np.abs(full + e).min() < 1e-6
    comm = np.linalg.norm(Ip @ Im - Im @ Ip)
    assert comm > 1e-3
    print(f"{title}: S = {S}, S-1/2 weight = {wc[0]:.6f}, factor = {x:.4f}")
    print(f"   |[I+,I-]| = {comm:.4f} Eh^2, max closed-open hole coupling = {coupling:.5f} Eh")
    return mf, C, nc, no, h, g, sets, np.linalg.eigvalsh(L)

def bent(Z, r, ang, **k):
    a = np.radians(ang / 2)
    y, z = r * np.sin(a), r * np.cos(a)
    return gto.M(atom=f"{Z} 0 0 0; H 0 {y} {z}; H 0 {-y} {z}", verbose=0, **k)

analyse("NH2/6-31G (1.02 angstrom, 103 degree)", bent('N', 1.02, 103, basis='6-31g', spin=1), False)
analyse("BeH/6-31G (1.34 angstrom)", gto.M(atom="Be 0 0 0; H 0 0 1.34", basis='6-31g', spin=1, verbose=0), True)
analyse("CH/6-31G (1.09 angstrom)", gto.M(atom="C 0 0 0; H 0 0 1.09", basis='6-31g', spin=3, verbose=0), True)
r, ang = 1.08, 134.0
mol = bent('C', r, ang, basis='cc-pvdz', spin=2, symmetry=True)
mf, C, nc, no, h, g, sets, mixed = analyse("CH2/cc-pVDZ", mol, True)
print(f"CH2 ROHF/cc-pVDZ, r = {r} angstrom, angle = {ang} degree, {mol.nao} functions")
print(f"E(ROHF) = {mf.e_tot:.6f} Eh;  1 Eh = {EV:.4f} eV")
C2 = C @ block_diag(sets['two'][0][1], sets['one'][1][1], sets['one'][2][1])
irr = [str(s) for s in symm.label_orb_symm(mol, mol.irrep_name, mol.symm_orb, C2[:, :nc + no])]
lab = [f"{irr[:k+1].count(s)}{s.lower()}" for k, s in enumerate(irr)]
e1, e2, ea = sets['one'], sets['two'], sets['avg']
for k in range(nc):
    print(f"closed {lab[k]}: eps1 = {e1[0][0][k]:.5f}, eps2 = {e2[0][0][k]:.5f}, average = {ea[0][0][k]:.5f} Eh")
for k in range(no):
    print(f"open {lab[nc+k]}: eps1 = {e1[1][0][k]:.5f}, average = {ea[1][0][k]:.5f} Eh")
print("open eps2 (beta attachment), sorted =", np.round(e2[1][0], 5), "Eh")
print(f"lowest virtual: eps1 = {e1[2][0][0]:.5f}, eps2 = {e2[2][0][0]:.5f} Eh")
for k in (1, 2):
    print(f"IP {lab[k]}: quartet ion {-e1[0][0][k]*EV:.3f} eV, doublet ion {-e2[0][0][k]*EV:.3f} eV")
for k in range(no):
    print(f"IP {lab[nc+k]}: doublet ion {-e1[1][0][k]*EV:.3f} eV")
ov = np.abs(e1[0][1].T @ e2[0][1])
print(f"overlap of set-1 {lab[0]} with set-2 {lab[1]} = {ov[0,1]:.5f}")

M = Many(h, g, C2, nc, no)
na, nb = M.ne
ma = (na - 1, nb)
i, t, u = nc - 1, nc, nc + 1
assert irr[:nc].count(irr[i]) == 1
q = ad.des_b(M.psi, M.n, M.ne, i)
D = [np.asarray(ad.cre_b(ad.des_a(q, M.n, (na, nb - 1), p), M.n, (na - 1, nb - 1), p)) for p in (i, t, u)]
d1, d0 = (2 * D[0] - D[1] - D[2]) / np.sqrt(6), (D[1] - D[2]) / np.sqrt(2)
M.pure([d1, d0], ma, 0.5)
close(d1, -M.low(M.op(ad.des_a, [i]), ma, 1.0)[0][0])
Kit, Kiu, Ktu = M.g[i, t, t, i], M.g[i, u, u, i], M.g[t, u, u, t]
close(M.mat(D, ma)[[0, 0, 1], [1, 2, 2]], [-Kit, -Kiu, -Ktu])
EQ, B = M.mat([q], (na, nb - 1))[0, 0], M.mat([d1, d0], ma)
close(EQ, -e1[0][0][i], 1e-8); close(B[0, 0], -e2[0][0][i], 1e-8)
close(B[0, 0] - EQ, 1.5 * (Kit + Kiu)); close(B[1, 1] - EQ, 2 * Ktu + (Kit + Kiu) / 2)
close(B[0, 1], -np.sqrt(3) / 2 * (Kit - Kiu))
assert abs(B[0, 1]) > 1e-4
print(f"K({lab[i]},{lab[t]}) = {Kit:.5f}, K({lab[i]},{lab[u]}) = {Kiu:.5f}, K({lab[t]},{lab[u]}) = {Ktu:.5f} Eh")
print(f"{lab[i]} doublet-quartet splitting = {B[0,0]-EQ:.5f} Eh = {(B[0,0]-EQ)*EV:.3f} eV")
print(f"{lab[i]} hole: Koopmans doublet {B[0,0]:.5f}, recoupled doublet {B[1,1]:.5f}, coupling {B[0,1]:.5f} Eh")
print("eigenvalues after recoupling mixing =", np.round(np.linalg.eigvalsh(B), 5), "Eh")
L = M.mat(M.low(M.op(ad.des_a, range(nc)), ma, 1.0)[0] + M.op(ad.des_a, [t, u]), ma)
close(np.linalg.eigvalsh(L), mixed, 1e-8)
Ko = M.g[:, t, t, :] + M.g[:, u, u, :]
a = t if irr[t] == irr[1] else u
print(f"|Ko({lab[1]},{lab[a]})| = {abs(Ko[1,a]):.5f}, |closed-open hole coupling| = {abs(L[1,a]):.5f} Eh")
print("doublet one-hole energies, unmixed =", np.round(np.sort(np.diag(L)), 5), "Eh")
print("doublet one-hole energies, mixed   =", np.round(mixed, 5), "Eh")

for name, hole, spin, frozen in (("quartet", i, 3, EQ), ("doublet", u, 1, L[u, u])):
    occ = {s: [irr.count(s), irr[:nc].count(s)] for s in mol.irrep_name}
    occ[irr[hole]][1 if hole < nc else 0] -= 1
    ion = bent('C', r, ang, basis='cc-pvdz', spin=spin, charge=1, symmetry=True)
    dE = rohf(ion, {s: tuple(n) for s, n in occ.items()}).e_tot - mf.e_tot
    assert dE < frozen - 1e-4
    print(f"{lab[hole]} {name}: Delta-ROHF = {dE:.5f} Eh = {dE*EV:.3f} eV, relaxation = {frozen-dE:.5f} Eh")
print("no test failed")
```

Printed output:

```
NH2/6-31G (1.02 angstrom, 103 degree): S = 0.5, S-1/2 weight = 0.500000, factor = 2.0000
   |[I+,I-]| = 1.1341 Eh^2, max closed-open hole coupling = 0.00000 Eh
BeH/6-31G (1.34 angstrom): S = 0.5, S-1/2 weight = 0.500000, factor = 2.0000
   |[I+,I-]| = 0.0122 Eh^2, max closed-open hole coupling = 0.02862 Eh
CH/6-31G (1.09 angstrom): S = 1.5, S-1/2 weight = 0.750000, factor = 1.3333
   |[I+,I-]| = 0.7679 Eh^2, max closed-open hole coupling = 0.16297 Eh
CH2/cc-pVDZ: S = 1.0, S-1/2 weight = 0.666667, factor = 1.5000
   |[I+,I-]| = 0.6902 Eh^2, max closed-open hole coupling = 0.11670 Eh
CH2 ROHF/cc-pVDZ, r = 1.08 angstrom, angle = 134.0 degree, 24 functions
E(ROHF) = -38.921407 Eh;  1 Eh = 27.2114 eV
closed 1a1: eps1 = -11.22550, eps2 = -11.28922, average = -11.24669 Eh
closed 2a1: eps1 = -0.77801, eps2 = -0.99142, average = -0.84920 Eh
closed 1b2: eps1 = -0.57593, eps2 = -0.64465, average = -0.59884 Eh
open 3a1: eps1 = -0.46405, average = -0.14493 Eh
open 1b1: eps1 = -0.40040, average = -0.10358 Eh
open eps2 (beta attachment), sorted = [0.1742  0.19325] Eh
lowest virtual: eps1 = 0.19807, eps2 = 0.22992 Eh
IP 2a1: quartet ion 21.171 eV, doublet ion 26.978 eV
IP 1b2: quartet ion 15.672 eV, doublet ion 17.542 eV
IP 3a1: doublet ion 12.628 eV
IP 1b1: doublet ion 10.896 eV
overlap of set-1 1a1 with set-2 2a1 = 0.00454
K(1b2,3a1) = 0.02448, K(1b2,1b1) = 0.02134, K(3a1,1b1) = 0.04042 Eh
1b2 doublet-quartet splitting = 0.06872 Eh = 1.870 eV
1b2 hole: Koopmans doublet 0.64465, recoupled doublet 0.67967, coupling -0.00272 Eh
eigenvalues after recoupling mixing = [0.64444 0.67988] Eh
|Ko(2a1,3a1)| = 0.09522, |closed-open hole coupling| = 0.11662 Eh
doublet one-hole energies, unmixed = [ 0.4004   0.46405  0.64465  0.99142 11.28922] Eh
doublet one-hole energies, mixed   = [ 0.4004   0.43936  0.64465  1.01606 11.28928] Eh
1b2 quartet: Delta-ROHF = 0.53531 Eh = 14.567 eV, relaxation = 0.04062 Eh
1b1 doublet: Delta-ROHF = 0.35284 Eh = 9.601 eV, relaxation = 0.04756 Eh
no test failed
```
